# Residual step height left by a polishing slurry with a threshold pressure: verification in Python

```python
"""Residual step height in polishing with a threshold pressure.

Result under test: a surface with raised area fraction rho, in full contact
with a pad that gives P_up - P_down = k*h, and a slurry that removes nothing
below P_th, ends at the step
    h_res = (P_th - P0) / ((1 - rho)*k)     if P0 < P_th and h0 > h_res,
stays at h0 if h0 <= h_res, and ends at zero if P0 >= P_th and the rate
rises linearly above P_th.
P0: mean pressure (kPa); h: step (nm); k: pad stiffness (kPa/nm);
a: slope of removal rate above threshold (nm/min/kPa); time in minutes.
The independent road is a spring bed whose load balance is solved numerically
and whose two surface heights are marched in time.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import kilo, mega, micro, nano

P0, P_TH, RHO, K_PAD, A_RATE, H0 = 20.0, 22.0, 0.6, 0.05, 30.0, 500.0


def spring_pressures(z_up, z_down, rho, load):
    """Pressures of one-sided linear springs pressed by a rigid backing."""
    def excess(backing):
        return (rho * K_PAD * max(0.0, z_up - backing)
                + (1 - rho) * K_PAD * max(0.0, z_down - backing) - load)
    low = min(z_up, z_down) - load / K_PAD - 1.0
    backing = brentq(excess, low, max(z_up, z_down), xtol=1e-12)
    return (K_PAD * max(0.0, z_up - backing),
            K_PAD * max(0.0, z_down - backing))


def linear_rate(p):
    return A_RATE * max(0.0, p - P_TH)


def march(h_start, rho, load, times, rate=linear_rate):
    """Heights of raised and recessed areas at the given times."""
    def velocity(t, z):
        p_up, p_down = spring_pressures(z[0], z[1], rho, load)
        return [-rate(p_up), -rate(p_down)]
    sol = solve_ivp(velocity, (0.0, times[-1]), [h_start, 0.0],
                    method="LSODA", t_eval=times, rtol=1e-9, atol=1e-8,
                    max_step=times[-1] / 400)
    assert sol.success
    return sol.y


def march_euler(h_start, rho, load, total, dt, rate):
    """Small fixed steps, for rate laws with a jump."""
    z_up, z_down = h_start, 0.0
    for _ in range(int(round(total / dt))):
        p_up, p_down = spring_pressures(z_up, z_down, rho, load)
        z_up -= dt * rate(p_up)
        z_down -= dt * rate(p_down)
    return z_up - z_down


def stop_height(load, rho, k=K_PAD):
    return (P_TH - load) / ((1 - rho) * k)


# Pressures in full contact, and the contact limit
for rho in (0.2, 0.6, 0.85):
    limit = P0 / (rho * K_PAD)
    for part in (0.1, 0.5, 0.99):
        h = part * limit
        p_up, p_down = spring_pressures(h, 0.0, rho, P0)
        assert abs(p_up - (P0 + (1 - rho) * K_PAD * h)) < 1e-8
        assert abs(p_down - (P0 - rho * K_PAD * h)) < 1e-8
    p_up, p_down = spring_pressures(1.05 * limit, 0.0, rho, P0)
    assert p_down == 0.0 and abs(p_up - P0 / rho) < 1e-8

# End states: mean pressure below, at and above threshold
for rho, load, h_start in [(0.6, 20, 500), (0.3, 18, 700), (0.8, 21, 450),
                           (0.6, 20, 60), (0.5, 22, 400), (0.6, 24, 500)]:
    tau_case = 1 / (A_RATE * (1 - rho) * K_PAD)
    z = march(h_start, rho, load, np.array([0.0, 30 * tau_case]))
    expected = max(0.0, min(h_start, stop_height(load, rho)))
    assert abs(z[0, -1] - z[1, -1] - expected) < 1e-3
    if load <= P_TH:
        assert abs(z[1, -1]) < 1e-6      # recessed film untouched

# Starts outside full contact: same end, or no removal at all
z = march(900.0, RHO, P0, np.array([0.0, 60.0]))
assert abs(z[0, -1] - z[1, -1] - stop_height(P0, RHO)) < 1e-3
weak_load = 12.0
assert weak_load < RHO * P_TH
z = march(700.0, RHO, weak_load, np.array([0.0, 60.0]))
assert abs(z[0, -1] - 700.0) < 1e-6

# Example: transient below threshold
h_res = stop_height(P0, RHO)
tau = 1 / (A_RATE * (1 - RHO) * K_PAD)
near = 10.0
t_near = tau * np.log((H0 - h_res) / near)
times = np.array([0.0, 1.0, 2.0, 5.0, 10.0, 20.0])
z = march(H0, RHO, P0, times)
steps = z[0] - z[1]
assert np.allclose(steps, h_res + (H0 - h_res) * np.exp(-times / tau),
                   atol=1e-3, rtol=0)
z_near = march(H0, RHO, P0, np.array([0.0, t_near]))
assert abs(z_near[0, -1] - z_near[1, -1] - h_res - near) < 1e-3
start_p = spring_pressures(H0, 0.0, RHO, P0)
end_p = spring_pressures(h_res, 0.0, RHO, P0)
assert start_p[1] > 0 and abs(end_p[0] - P_TH) < 1e-8

# Other rate laws stop at the same height
z = march(H0, RHO, P0, np.array([0.0, 1e4]),
          lambda p: 30.0 * max(0.0, p - P_TH) ** 2)
h_square = z[0, -1] - z[1, -1]
assert abs(h_square - h_res) < 0.05      # approach is only as 1/time


def jump_rate(p):
    return 100.0 if p > P_TH else 0.0


h_jump = march_euler(H0, RHO, P0, 8.0, 1e-3, jump_rate)
assert abs(h_jump - h_res) < 0.11        # one time step removes 0.1 nm

# Mean pressure above threshold: two stages, and stall of a saturated rate
P_HIGH, T_HIGH = 24.0, 5.0
g = (P_HIGH - P_TH) / ((1 - RHO) * K_PAD)
h_both = (P_HIGH - P_TH) / (RHO * K_PAD)
t_both = tau * np.log((H0 + g) / (h_both + g))
assert 1.0 < t_both < T_HIGH
z_high = march(H0, RHO, P_HIGH, np.array([0.0, 1.0, t_both, T_HIGH]))
s_high = z_high[0] - z_high[1]
assert abs(s_high[1] - (-g + (H0 + g) * np.exp(-1.0 / tau))) < 1e-3
assert abs(s_high[2] - h_both) < 1e-3 and abs(z_high[1, 2]) < 1e-3
h_late = h_both * np.exp(-A_RATE * K_PAD * (T_HIGH - t_both))
assert abs(s_high[3] - h_late) < 1e-3
h_stall = march_euler(H0, RHO, P_HIGH, 8.0, 1e-3, jump_rate)
assert abs(h_stall - h_both) < 0.11

# Sensitivity to mean pressure, from marched end states
ends = []
for load in (P0 - 0.1, P0 + 0.1):
    z = march(H0, RHO, load, np.array([0.0, 60.0]))
    ends.append(z[0, -1] - z[1, -1])
sensitivity = (ends[1] - ends[0]) / 0.2
assert abs(sensitivity + 1 / ((1 - RHO) * K_PAD)) < 0.02

# Neglected: weak removal below threshold
LEAK = 0.02
t_leak = np.array([0.0, 10.0, 20.0, 30.0])
z = march(H0, RHO, P0, t_leak, lambda p: linear_rate(p) + LEAK * A_RATE * p)
s_leak = z[0] - z[1]
leak_time = 1 / (LEAK * A_RATE * K_PAD)
assert s_leak[2] < h_res
assert abs(s_leak[3] / s_leak[2] - np.exp(-10.0 / leak_time)) < 1e-5

# Neglected: asperity pressure exponential in height, same slope at h = 0
s_asp = P0 / K_PAD


def exponential_up_pressure(h):
    weights = np.exp(np.array([h, 0.0]) / s_asp)
    return P0 * weights[0] / (RHO * weights[0] + (1 - RHO) * weights[1])


h_exp = brentq(lambda h: exponential_up_pressure(h) - P_TH, 0.0, H0)
assert abs(h_exp + s_asp * np.log((P0 / P_TH - RHO) / (1 - RHO))) < 1e-6

# Neglected: bulk pad as half-space, sinusoidal pressure of the given pitch.
# Surface slope = 2/(pi*E) times the principal-value integral of p(s)/(x-s).
E_BULK, PITCH = 300.0, 100.0             # MPa, micrometres
phase = mp.mpf("0.7")
pv = mp.quadosc(lambda t: (mp.cos(phase - t) - mp.cos(phase + t)) / t,
                [0, mp.inf], omega=1)
assert abs(pv - mp.pi * mp.sin(phase)) < 1e-8
delta_p = end_p[0] - end_p[1]
h_bulk = (delta_p * kilo * PITCH * micro / (np.pi * E_BULK * mega)) / nano
slope_amplitude = 2 / (np.pi * E_BULK * mega) * float(pv / mp.sin(phase))
bulk_check = slope_amplitude * delta_p * kilo * PITCH * micro / (2 * np.pi)
assert abs(bulk_check / nano - h_bulk) < 1e-6

print(f"mean pressure P0: {P0:.1f} kPa")
print(f"threshold pressure: {P_TH:.1f} kPa")
print(f"raised area fraction: {RHO:.2f}")
print(f"pad stiffness k: {K_PAD:.3f} kPa/nm")
print(f"rate slope a: {A_RATE:.1f} nm/(min kPa)")
print(f"initial step: {H0:.1f} nm")
print(f"full-contact limit of step: {P0 / (RHO * K_PAD):.1f} nm")
print(f"mean pressure to exceed for any polishing: {RHO * P_TH:.1f} kPa")
print(f"initial pressure, raised: {start_p[0]:.2f} kPa")
print(f"initial pressure, recessed: {start_p[1]:.2f} kPa")
print(f"initial removal rate, raised: {linear_rate(start_p[0]):.1f} nm/min")
print(f"residual step: {h_res:.1f} nm")
print(f"final pressure, raised: {end_p[0]:.2f} kPa")
print(f"final pressure, recessed: {end_p[1]:.2f} kPa")
print(f"film removed from raised areas: {H0 - h_res:.1f} nm")
print(f"time constant: {tau:.3f} min")
print(f"time to within {near:.0f} nm of residual: {t_near:.2f} min")
for t, s in zip(times, steps):
    print(f"marched step at {t:.0f} min: {s:.2f} nm")
print(f"square-law rate, step after 10000 min: {h_square:.2f} nm")
print(f"jump-law rate, step after 8 min: {h_jump:.1f} nm")
print(f"comparison mean pressure: {P_HIGH:.1f} kPa")
print(f"  step where recessed areas start to polish: {h_both:.1f} nm")
print(f"  time when they start: {t_both:.2f} min")
print(f"  step after {T_HIGH:.0f} min: {s_high[3]:.2f} nm")
print(f"  recessed film lost after {T_HIGH:.0f} min: {-z_high[1, 3]:.1f} nm")
print(f"  stalled step for saturated rate: {h_stall:.1f} nm")
print(f"sensitivity of residual to P0: {sensitivity:.1f} nm/kPa")
print(f"residual, load 2% low: {stop_height(0.98 * P0, RHO):.1f} nm")
print(f"residual, load 2% high: {stop_height(1.02 * P0, RHO):.1f} nm")
print(f"residual, area fraction 0.05 higher: "
      f"{stop_height(P0, RHO + 0.05):.1f} nm")
print(f"residual, pad 20% softer: "
      f"{stop_height(P0, RHO, 0.8 * K_PAD):.1f} nm")
print(f"leak slope below threshold, fraction of a: {LEAK:.2f}")
print(f"  decay time of plateau with leak: {leak_time:.1f} min")
for t, s in zip(t_leak[1:], s_leak[1:]):
    print(f"  step with leak at {t:.0f} min: {s:.1f} nm")
print(f"asperity decay height, exponential pad: {s_asp:.1f} nm")
print(f"residual, exponential pad: {h_exp:.1f} nm")
print(f"bulk pad plane-strain modulus: {E_BULK:.0f} MPa")
print(f"pattern pitch: {PITCH:.0f} um")
print(f"added residual from bulk pad bending, sine estimate: {h_bulk:.2f} nm")
print("no test failed")
```

Output:

```
mean pressure P0: 20.0 kPa
threshold pressure: 22.0 kPa
raised area fraction: 0.60
pad stiffness k: 0.050 kPa/nm
rate slope a: 30.0 nm/(min kPa)
initial step: 500.0 nm
full-contact limit of step: 666.7 nm
mean pressure to exceed for any polishing: 13.2 kPa
initial pressure, raised: 30.00 kPa
initial pressure, recessed: 5.00 kPa
initial removal rate, raised: 240.0 nm/min
residual step: 100.0 nm
final pressure, raised: 22.00 kPa
final pressure, recessed: 17.00 kPa
film removed from raised areas: 400.0 nm
time constant: 1.667 min
time to within 10 nm of residual: 6.15 min
marched step at 0 min: 500.00 nm
marched step at 1 min: 319.52 nm
marched step at 2 min: 220.48 nm
marched step at 5 min: 119.91 nm
marched step at 10 min: 100.99 nm
marched step at 20 min: 100.00 nm
square-law rate, step after 10000 min: 100.01 nm
jump-law rate, step after 8 min: 100.0 nm
comparison mean pressure: 24.0 kPa
  step where recessed areas start to polish: 66.7 nm
  time when they start: 2.13 min
  step after 5 min: 0.91 nm
  recessed film lost after 5 min: 132.5 nm
  stalled step for saturated rate: 66.6 nm
sensitivity of residual to P0: -50.0 nm/kPa
residual, load 2% low: 120.0 nm
residual, load 2% high: 80.0 nm
residual, area fraction 0.05 higher: 114.3 nm
residual, pad 20% softer: 125.0 nm
leak slope below threshold, fraction of a: 0.02
  decay time of plateau with leak: 33.3 min
  step with leak at 10 min: 91.5 nm
  step with leak at 20 min: 67.8 nm
  step with leak at 30 min: 50.2 nm
asperity decay height, exponential pad: 400.0 nm
residual, exponential pad: 103.1 nm
bulk pad plane-strain modulus: 300 MPa
pattern pitch: 100 um
added residual from bulk pad bending, sine estimate: 0.53 nm
no test failed
```
